# Threshold Spread from Oxide Holes near Silicon: Leading Estimate and Depth Correction: a numerical check

```python
"""Threshold spread caused by Poisson fluctuations of oxide trapped holes.

Result under test: sigma_V = q*sqrt(n*A)/(C_ox*A), with C_ox = eps_ox/t.
n: areal density of holes at the Si/SiO2 interface, A: gate area,
t: oxide thickness, q: elementary charge. Internal units are SI.
A hole at distance x from the gate has weight u = x/t.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.sparse import diags
from scipy.sparse.linalg import spsolve
from scipy.stats import binom, poisson

rng = np.random.default_rng(12345)
q = sc.e
eps_ox, eps_si = 3.9 * sc.epsilon_0, 11.7 * sc.epsilon_0
temperature = 300.0
v_thermal = sc.k * temperature / q
length, t_ox, density = 1e-6, 10e-9, 1e15
area = length**2

# Main estimate
c_ox = eps_ox / t_ox
mean_count = density * area
step = q / (c_ox * area)
mean_shift = -step * mean_count
sigma = step * np.sqrt(mean_count)


# Charge induced on the silicon plane by one hole: sum over images
def induced_fraction(u):
    heights = (1 - u) - 2.0 * np.arange(-2000, 2001)

    def ring(r):
        return r * np.sum(heights / (r * r + heights**2) ** 1.5)
    return quad(ring, 0, 12, points=[0.5, 2.0], limit=200)[0]


fraction_test = induced_fraction(0.65)
assert abs(fraction_test - 0.65) < 1e-4
assert abs(induced_fraction(0.30) - 0.30) < 1e-4

# Random trap sites, independently filled: the count remains Poisson
filling = 0.1
sites = np.arange(9200, 10801)
filled = np.arange(800, 1201)
site_prob = poisson.pmf(sites, mean_count / filling)
count_prob = site_prob @ binom.pmf(filled[None, :], sites[:, None], filling)
assert np.max(abs(count_prob - poisson.pmf(filled, mean_count))) < 1e-8
sigma_fixed_sites = sigma * np.sqrt(1 - filling)

# Holes spread uniformly through the oxide: sampled depths against <u^2>
n_sample = 8000
counts = rng.poisson(mean_count, n_sample)
starts = np.concatenate(([0], np.cumsum(counts)[:-1]))
shifts = -step * np.add.reduceat(rng.random(counts.sum()), starts)
sigma_bulk = sigma * np.sqrt(quad(lambda u: u * u, 0, 1)[0])
# tolerances: four standard errors of a sampled standard deviation
assert abs(shifts.std() / sigma_bulk - 1) < 4 / np.sqrt(2 * n_sample)
pair_std = np.std(shifts[::2] - shifts[1::2])
assert abs(pair_std / (np.sqrt(2) * sigma_bulk) - 1) < 4 / np.sqrt(n_sample)

# Silicon depletion layer at the onset of strong inversion
acceptors, n_intrinsic = 1e23, 1e16
phi_f = v_thermal * np.log(acceptors / n_intrinsic)
width = np.sqrt(4 * eps_si * phi_f / (q * acceptors))
c_dep = eps_si / width
body_factor = 1 + c_dep / c_ox

# Simulated devices: individual holes, potential map, resistor network
n_grid, n_devices = 100, 100
cell = length / n_grid
kx = 2 * np.pi * np.fft.fftfreq(n_grid, cell)
ky = 2 * np.pi * np.fft.rfftfreq(n_grid, cell)
k = np.hypot(kx[:, None], ky[None, :])
k[0, 0] = 1e3  # long-wave limit without division by zero
kernel = eps_ox * k / np.tanh(k * t_ox) + eps_si * k / np.tanh(k * width)


def channel_conductance(phi):
    """Conductance relative to a uniform channel; phi in thermal volts."""
    gx = np.exp((phi[1:] + phi[:-1]) / 2)
    gy = np.zeros_like(phi)
    gy[:, :-1] = np.exp((phi[:, 1:] + phi[:, :-1]) / 2)
    source, drain = 2 * np.exp(phi[0]), 2 * np.exp(phi[-1])
    diagonal = gy.copy()
    diagonal[:, 1:] += gy[:, :-1]
    diagonal[1:] += gx
    diagonal[:-1] += gx
    diagonal[0] += source
    diagonal[-1] += drain
    side, along = -gy.ravel()[:-1], -gx.ravel()
    matrix = diags([diagonal.ravel(), side, side, along, along],
                   [0, 1, -1, n_grid, -n_grid], format="csc")
    rhs = np.zeros_like(phi)
    rhs[0] = source
    v = spsolve(matrix, rhs.ravel(), permc_spec="MMD_AT_PLUS_A")
    return np.sum(drain * v.reshape(phi.shape)[-1])


assert abs(channel_conductance(np.zeros((n_grid, n_grid))) - 1) < 1e-8
device_counts = rng.poisson(mean_count, n_devices)
device_shift = np.empty(n_devices)
variances = []
for i, number in enumerate(device_counts):
    where = rng.integers(0, n_grid**2, number)
    holes = np.bincount(where, minlength=n_grid**2).reshape(n_grid, n_grid)
    psi = np.fft.irfft2(np.fft.rfft2(holes * q / cell**2) / kernel,
                        s=holes.shape)
    variances.append(psi.var())
    g = channel_conductance(psi / v_thermal)
    device_shift[i] = -body_factor * v_thermal * np.log(g)
count_shift = -step * device_counts
residual = np.std(device_shift - count_shift)
psi_rms = np.sqrt(np.mean(variances))
# The formula neglects nonlinear conduction, which makes the mean shift
# about 5 % smaller in magnitude on fine meshes. The 10 nm mesh with
# geometric-mean links hides this, so closer agreement is a mesh effect.
assert abs(device_shift.mean() / count_shift.mean() - 1) < 0.10
assert abs(device_shift.std() / count_shift.std() - 1) < 0.15
assert residual < sigma / 3

# Tunnelling from silicon: depth emptied of holes after one day
barrier, mass, t0, wait = 3.1 * q, 0.42 * sc.m_e, 1e-13, 86400.0
kappa = np.sqrt(2 * mass * barrier) / sc.hbar
front = np.log(wait / t0) / (2 * kappa)
removed = quad(lambda d: -np.expm1(-wait / t0 * np.exp(-2 * kappa * d)),
               0, t_ox, points=[front], limit=200)[0]
assert abs(removed - front) < 1 / (2 * kappa)
u_front = 1 - front / t_ox

# Clustered generation: geometric cluster size, independent survival
cluster, survival = 3.0, 0.05
events = rng.poisson(mean_count / (cluster * survival), 200000)
pairs = events + rng.negative_binomial(events, 1 / cluster)
trapped = rng.binomial(pairs, survival)
fano = 1 + 2 * survival * (cluster - 1)
assert abs(trapped.var() / trapped.mean() / fano - 1) < 0.015
pair_energy, oxide_mass_density = 17 * q, 2200.0
dose = density / (t_ox * survival) * pair_energy / oxide_mass_density

# Source and drain ends: unequal weight of holes along the channel
decay_k = brentq(lambda s: eps_ox / np.tan(s * t_ox)
                 + eps_si / np.tan(s * width),
                 np.pi / (2 * width), 0.99999 * np.pi / width)
decay = 1 / decay_k
n_line = 1000
h_line = length / (n_line + 1)
x = h_line * np.arange(1, n_line + 1)
end_step = 0.56 - phi_f
hump = end_step * np.cosh((x - length / 2) / decay)
hump /= np.cosh(length / (2 * decay))
band = np.full((3, n_line), -(decay / h_line) ** 2)
band[1] = 1 + 2 * (decay / h_line) ** 2
weight = solve_banded((1, 1), band, np.exp(-hump / v_thermal))
end_factor = np.sqrt(n_line * np.sum(weight**2)) / np.sum(weight)


# Random acceptors: re-solve the depletion edge with one weak extra sheet
def dopant_weight(z):
    sheet = 1e-5 * acceptors * width

    def bend(w):
        return acceptors * (w * w - width**2) / 2 + sheet * z
    new_width = brentq(bend, 0.9 * width, 1.1 * width, xtol=1e-20, rtol=1e-14)
    return (sheet + acceptors * (new_width - width)) / sheet


for part in (0.2, 0.5, 0.8):
    assert abs(dopant_weight(part * width) - (1 - part)) < 1e-4
weight_square = quad(lambda s: dopant_weight(s * width) ** 2, 0, 1,
                     epsabs=1e-6, epsrel=1e-6)[0]
assert abs(weight_square - 1 / 3) < 1e-4
sigma_dopant = step * np.sqrt(acceptors * width * area / 3)

# Gate depletion and oxide field
gate_doping = 1e26
gate_width = acceptors * width / gate_doping
gate_gain = gate_width * eps_ox / (eps_si * t_ox)
hole_field = q * density / eps_ox


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Gate length and width", length * 1e6, "um", 1)
show("Oxide thickness", t_ox * 1e9, "nm", 1)
print(f"Hole density: {density * 1e-4:.2e} cm^-2")
show("Temperature", temperature, "K", 0)
print(f"Oxide capacitance per area: {c_ox:.4e} F/m^2")
print(f"Gate capacitance: {c_ox * area * 1e15:.3f} fF")
show("Mean hole number", mean_count, "", 0)
show("Standard deviation of hole number", np.sqrt(mean_count), "", 2)
show("Threshold step per hole", step * 1e6, "uV", 2)
show("Mean threshold shift", mean_shift * 1e3, "mV", 2)
show("THRESHOLD SPREAD (one sigma)", sigma * 1e3, "mV")
print(f"Threshold spread in SI: {sigma:.3e} V")
show("Relative spread of shift", 100 / np.sqrt(mean_count), "%", 2)
show("Spread of pair difference", np.sqrt(2) * sigma * 1e3, "mV")
show("Image sum, induced fraction at x/t=0.65", fraction_test, "", 5)
show("Trap filling (rough)", filling, "", 2)
show("Spread if trap number were fixed", sigma_fixed_sites * 1e3, "mV")
show("Spread, holes through whole oxide", sigma_bulk * 1e3, "mV")
show("Mean shift, holes through whole oxide", mean_shift * 500, "mV", 2)
print(f"Acceptor density: {acceptors * 1e-6:.1e} cm^-3")
show("Depletion width", width * 1e9, "nm", 1)
show("Body factor 1+C_d/C_ox", body_factor)
show("Simulated devices", n_devices, "", 0)
show("Simulation cell", cell * 1e9, "nm", 1)
show("Simulated rms surface potential on this grid", psi_rms * 1e3, "mV", 2)
show("Thermal voltage", v_thermal * 1e3, "mV", 2)
show("Simulated mean shift", device_shift.mean() * 1e3, "mV", 2)
show("Count formula, same devices, mean", count_shift.mean() * 1e3, "mV", 2)
show("Simulated spread", device_shift.std() * 1e3, "mV")
show("Count formula, same devices, spread", count_shift.std() * 1e3, "mV")
show("Residual spread from hole positions", residual * 1e3, "mV")
show("Tunnel barrier (rough)", barrier / q, "eV", 1)
show("Tunnel mass / electron mass (rough)", mass / sc.m_e, "", 2)
print(f"Tunnel time prefactor (rough): {t0:.0e} s")
show("Waiting time", wait, "s", 0)
show("Tunnel decay constant kappa", kappa * 1e-9, "nm^-1", 2)
show("Tunnelling front after waiting", front * 1e9, "nm", 2)
show("Spread, same hole number at front", sigma * u_front * 1e3, "mV")
show("Spread, same mean shift, holes at front",
     sigma * np.sqrt(u_front) * 1e3, "mV")
show("Mean cluster size (rough)", cluster, "pairs", 1)
show("Survival and trapping probability (rough)", survival, "", 2)
show("Variance/mean with clusters", fano, "", 2)
show("Spread with clusters", sigma * np.sqrt(fano) * 1e3, "mV")
show("Pair energy (rough)", pair_energy / q, "eV", 0)
show("Rough dose in SiO2", dose / 0.01 / 1e3, "krad", 0)
show("End decay length", decay * 1e9, "nm", 1)
show("Spread factor from source and drain ends", end_factor)
show("Random-dopant spread", sigma_dopant * 1e3, "mV", 2)
show("Dopants and holes in quadrature",
     np.hypot(sigma_dopant, sigma) * 1e3, "mV", 2)
show("Spread from 1% dose variation", abs(mean_shift) * 10, "mV")
print(f"Gate doping (rough): {gate_doping * 1e-6:.0e} cm^-3")
show("Increase from gate depletion", gate_gain * 100, "%", 2)
show("Area-averaged oxide field step due to holes", hole_field * 1e-8, "MV/cm", 4)
print("ALL CHECKS PASSED")
```

Printed output:

```
Gate length and width: 1.0 um
Oxide thickness: 10.0 nm
Hole density: 1.00e+11 cm^-2
Temperature: 300 K
Oxide capacitance per area: 3.4531e-03 F/m^2
Gate capacitance: 3.453 fF
Mean hole number: 1000
Standard deviation of hole number: 31.62
Threshold step per hole: 46.40 uV
Mean threshold shift: -46.40 mV
THRESHOLD SPREAD (one sigma): 1.467 mV
Threshold spread in SI: 1.467e-03 V
Relative spread of shift: 3.16 %
Spread of pair difference: 2.075 mV
Image sum, induced fraction at x/t=0.65: 0.65000
Trap filling (rough): 0.10
Spread if trap number were fixed: 1.392 mV
Spread, holes through whole oxide: 0.847 mV
Mean shift, holes through whole oxide: -23.20 mV
Acceptor density: 1.0e+17 cm^-3
Depletion width: 103.8 nm
Body factor 1+C_d/C_ox: 1.289
Simulated devices: 100
Simulation cell: 10.0 nm
Simulated rms surface potential on this grid: 21.90 mV
Thermal voltage: 25.85 mV
Simulated mean shift: -46.48 mV
Count formula, same devices, mean: -46.36 mV
Simulated spread: 1.515 mV
Count formula, same devices, spread: 1.518 mV
Residual spread from hole positions: 0.244 mV
Tunnel barrier (rough): 3.1 eV
Tunnel mass / electron mass (rough): 0.42
Tunnel time prefactor (rough): 1e-13 s
Waiting time: 86400 s
Tunnel decay constant kappa: 5.85 nm^-1
Tunnelling front after waiting: 3.53 nm
Spread, same hole number at front: 0.949 mV
Spread, same mean shift, holes at front: 1.180 mV
Mean cluster size (rough): 3.0 pairs
Survival and trapping probability (rough): 0.05
Variance/mean with clusters: 1.20
Spread with clusters: 1.607 mV
Pair energy (rough): 17 eV
Rough dose in SiO2: 248 krad
End decay length: 41.4 nm
Spread factor from source and drain ends: 1.066
Random-dopant spread: 2.73 mV
Dopants and holes in quadrature: 3.10 mV
Spread from 1% dose variation: 0.464 mV
Gate doping (rough): 1e+20 cm^-3
Increase from gate depletion: 0.35 %
Area-averaged oxide field step due to holes: 0.0464 MV/cm
ALL CHECKS PASSED
```
